# How Much Direct Current Does One Pumped Interface Trap Carry?

**Question.** The gate of an n-channel silicon transistor is pulsed at 1 MHz, so that the surface beneath the oxide alternates between being rich in electrons and rich in holes. A single defect at the Si/SiO2 interface can hold one extra electron. How large a direct current can this one defect produce, how does the current scale with frequency and with the properties of the defect, and is it large enough to detect?

**Answer.** The current is at most one elementary charge per gate cycle, which at 1 MHz is about 0.16 pA. A trap comes close to this value if both captures are completed within their phases and its level lies near the middle of the gap, within about 0.2 eV of it for the parameters used below. A slow trap, or one with a level too near a band edge, carries less.

## One charge per cycle

Source and drain are connected together, and the p-type substrate has its own contact. While the gate is high, electrons flow in from source and drain and form a channel, and the trap captures one of them. While the gate is low, the channel is gone and holes from the substrate gather at the surface. The trap captures a hole, which means that its electron recombines with the hole. The trap is then empty and ready for the next cycle.

One electron has entered through source and drain, and one hole has entered through the substrate. Neither returns. Conventional current therefore flows into the device at the substrate contact and out at source and drain. Repetition gives this current a nonzero time average.

Let $q$ be the elementary charge, $f$ the gate frequency, and $P$ the mean net number of electrons passed per cycle. The magnitude of the average current is

$$I=qfP .$$

SI-based units are used, since atomic units are unnatural for a slow, macroscopic measurement. For $P=1$,

$$I=(1.602\times10^{-19}\ \mathrm{C})(1.0\times10^{6}\ \mathrm{s^{-1}})
=1.602\times10^{-13}\ \mathrm{A}\approx0.16\ \mathrm{pA}.$$

The gate area and the oxide thickness do not appear. They can matter only through $P$.

## Why the gate's own charging current drops out

The gate is a capacitor, and charging it takes far more current than the trap carries. Take a square gate of side 100 nm, an oxide 3 nm thick with relative permittivity 4, a swing of 2 V and a ramp of 0.1 µs. The oxide capacitance is 0.118 fF. If the whole swing fell across the oxide, the current during a ramp would be

$$I_{\rm disp}=C\frac{\Delta V}{t_{\rm ramp}}
=\frac{(0.118\times10^{-15}\ \mathrm F)(2\ \mathrm V)}{10^{-7}\ \mathrm s}
\approx2.4\times10^{-9}\ \mathrm A .$$

This is about 15 000 times $qf$. It is an upper estimate. Part of the swing goes into the surface potential, which must move by about 0.83 V to take the surface from $10^{17}$ holes to $10^{17}$ electrons per cm³, the densities used below. The actual current is roughly half as large, still thousands of times $qf$. Its average over a period $T=1/f$ is

$$\frac1T\int_0^T\frac{dQ}{dt}\,dt=\frac{Q(T)-Q(0)}{T}=0,$$

because in a repeating cycle the gate charge $Q$ returns to its starting value. This holds even though the trap makes $Q$ slightly different on the rising and falling ramps at the same gate voltage. It does require that no charge leaks through the oxide. The capacitance may depend on voltage, and the two ramps may differ in length. A numerical integration with both features confirmed the cancellation.

The same argument applies at the other contacts if every carrier that is not trapped leaves through the contact by which it came. This condition is demanding. The gate charge moved in one ramp is at most about 1500 elementary charges, and the channel electrons make up only a part of it. If one channel electron per cycle failed to get back to source or drain and recombined in the substrate instead, it would imitate a fully pumped trap. The falling ramp must therefore be slow enough for the channel to empty.

## The probability of completing a cycle

To find $P$, divide the cycle into four stages and let each stage have one process:

- Gate high, duration $t_{\rm h}$: electron capture at rate $c_n$. The probability that an empty trap stays empty is $A=e^{-c_nt_{\rm h}}$.
- Falling ramp, duration $t_{\rm f}$: electron emission to the conduction band at rate $e_n$. A full trap stays full with probability $S=e^{-e_nt_{\rm f}}$.
- Gate low, duration $t_{\rm l}$: hole capture at rate $c_p$. A full trap stays full with probability $B=e^{-c_pt_{\rm l}}$.
- Rising ramp, duration $t_{\rm r}$: hole emission to the valence band at rate $e_p$. An empty trap stays empty with probability $R=e^{-e_pt_{\rm r}}$.

Emission of a hole means that the trap takes an electron from the valence band, so it fills the trap. The model treats the carrier density as constant in each capture phase and as zero in the ramps, and it counts the whole ramp as emission time.

Let $p_0$ be the probability that the trap is full just before the gate-high phase, and $p_1,p_2,p_3$ the probabilities after the first three stages. Then

$$p_1=1-(1-p_0)A,\qquad p_2=Sp_1,\qquad p_3=Bp_2 .$$

After many cycles the occupancy repeats, so the fourth stage must restore $p_0$:

$$p_0=1-(1-p_3)R .$$

The net number of electrons taken from the channel is the number captured minus the number emitted:

$$P=(p_1-p_0)-(p_1-p_2)=p_2-p_0 .$$

The net number of holes taken from the substrate is $(p_2-p_3)-(p_0-p_3)=p_2-p_0$, the same number. The two contacts therefore carry equal average currents. Since $p_2$ and $p_0$ both lie between 0 and 1, $P$ cannot exceed 1. This proves the upper limit $I\le qf$ for a trap with two charge states in this cycle.

To solve for $P$, insert $p_3=BSp_1$ into the condition for $p_0$:

$$p_0=1-R+BRS\,p_1 .$$

Put this into $p_1=1-A+Ap_0$:

$$p_1=1-A+A-AR+ABRS\,p_1
\quad\Rightarrow\quad p_1=\frac{1-AR}{D},\qquad D=1-ABRS .$$

Hence $p_2=S(1-AR)/D$. For $p_0$, write everything over $D$:

$$p_0=\frac{(1-R)(1-ABRS)+BRS(1-AR)}{D}.$$

The first product is $1-R-ABRS+ABR^2S$, and the second is $BRS-ABR^2S$. The terms with $R^2$ cancel, leaving

$$p_0=\frac{1-R-ABRS+BRS}{D}.$$

Subtraction gives

$$P=\frac{S-ARS-1+R+ABRS-BRS}{D}
=\frac{R+S-1-RS(A+B-AB)}{1-ABRS}.$$

This formula was tested against direct solutions of the rate equations for twenty sets of unequal rates.

## A fast trap near midgap

A capture rate is the product of a cross-section $\sigma$, a thermal velocity $v$ and a carrier density $n$. Take equal values for electrons and holes: $\sigma=10^{-15}$ cm², $v=10^7$ cm/s and $n=10^{17}$ cm⁻³. These are round model parameters. The density is deliberately low: a gate driven a few tenths of a volt past threshold can give surface densities above $10^{18}$ cm⁻³, which would raise the capture rates used here and below in proportion. With the chosen values,

$$c=\sigma vn=10^{-15}\times10^7\times10^{17}\ \mathrm{s^{-1}}=10^9\ \mathrm{s^{-1}} .$$

With capture phases of 0.4 µs each, the exponent $ct_{\rm h}$ is 400. Both captures are practically certain, and $A$ and $B$ can be set to zero. The general formula becomes

$$P=R+S-1 .$$

The emission rates follow from equilibrium, where capture and emission must balance. Measure the trap energy $E$ and the Fermi energy $E_F$ from the intrinsic level, and take the degeneracy factor as one. The equilibrium occupancy $p$ obeys $(1-p)/p=e^{(E-E_F)/kT}$, and for a nondegenerate electron gas $n=n_ie^{E_F/kT}$, where $n_i$ is the intrinsic density. Balance requires $\sigma vn(1-p)=e_np$, so

$$e_n=\sigma vn_i\,e^{E_F/kT}e^{(E-E_F)/kT}=\sigma vn_i\,e^{E/kT}.$$

For holes the density is $n_ie^{-E_F/kT}$, and balance requires $\sigma vn_ie^{-E_F/kT}p=e_p(1-p)$. This gives $e_p=\sigma vn_ie^{-E/kT}$. Both rates are assumed to keep these values during the ramps.

With $n_i=10^{10}$ cm⁻³, a midgap trap has $e_n=e_p=100$ s⁻¹. In a ramp of 0.1 µs the emission exponent is $10^{-5}$. Thus $S$ and $R$ each fall short of 1 by $10^{-5}$, and $P=0.99998$. For this trap $qf$ is an excellent estimate.

## Which energies are pumped

Away from midgap one of the emission rates grows exponentially. In the upper half of the gap it is electron emission that matters. There $R\approx1$, and

$$P\approx S=\exp\!\left(-\sigma vn_it_{\rm ramp}\,e^{E/kT}\right).$$

The electron escapes back to the conduction band before the holes arrive and returns to source and drain. No net charge has passed. The probability is one half when the exponent equals $\ln2$:

$$E_{1/2}=kT\ln\frac{\ln2}{\sigma vn_it_{\rm ramp}} .$$

At 300 K, $kT=0.02585$ eV, and

$$E_{1/2}=0.02585\ \mathrm{eV}\times\ln\frac{0.693}{10^{-5}}\approx0.288\ \mathrm{eV}.$$

By the symmetry of the chosen rates, the lower edge is at $-0.288$ eV. In this model the pumped window is therefore about 0.58 eV wide. Its edges are fairly sharp: $P$ is 0.98 at 0.20 eV, 0.33 at 0.30 eV and 0.0005 at 0.35 eV. A ramp ten times longer, which at the same period fractions means 0.1 MHz, narrows the window by $2kT\ln10\approx0.12$ eV. A cross-section ten times smaller widens it by about the same amount while capture stays complete: at 0.30 eV, $\sigma=10^{-16}$ cm² gives $P\approx0.9$ instead of 0.33. In a real device, emission counts only during the part of the ramp in which both kinds of carrier are scarce at the surface. If that part is half the ramp, the window is wider by $2kT\ln2\approx0.04$ eV.

Emission during the capture phases has been left out. A fuller calculation with emission active throughout changed $P$ by at most 0.0072 at the energies sampled between $-0.4$ and $0.4$ eV, and moved the window edges by less than 1 meV. Leaving it out does little harm here because capture is much faster than emission wherever pumping is appreciable.

Well outside the window $R+S-1$ can become slightly negative. The trap then emits an electron in one ramp and a hole in the other, so it generates a pair instead of removing one. The effect is minute here, since the product of the two emission exponents is $10^{-10}$ at every energy.

## A slow trap and the limit of high frequency

Now suppose that emission is negligible but capture is not complete. Setting $R=S=1$ gives

$$P=\frac{1-A-B+AB}{1-AB}=\frac{(1-A)(1-B)}{1-AB}.$$

For equal capture exponents, $A=B=e^{-x}$, and the denominator factors as $(1-e^{-x})(1+e^{-x})$. Therefore

$$P=\frac{1-e^{-x}}{1+e^{-x}}=\tanh\frac{x}{2},\qquad x=\frac{cd}{f},$$

where $d$ is the fraction of the period occupied by each capture phase, here 0.4. The current is

$$I=qf\tanh\frac{cd}{2f}.$$

At low frequency the hyperbolic tangent approaches 1 and $I$ approaches $qf$. At high frequency $\tanh(x/2)\approx x/2$, and the frequency cancels:

$$I\to\frac{qcd}{2}.$$

The meaning is simple. The carriers needed for a given capture are present for a fraction $d$ of the time, so each capture takes $1/(cd)$ on average. A complete transfer needs two captures and takes $2/(cd)$. Pulsing the gate faster cannot shorten this wait.

A trap near midgap with $\sigma=10^{-18}$ cm² has $c=10^6$ s⁻¹. The same period fractions give:

| $f$ (MHz) | $P$ | $I$ (pA) |
|---:|---:|---:|
| 0.1 | 0.964 | 0.0154 |
| 1 | 0.197 | 0.0316 |
| 10 | 0.020 | 0.0320 |

At 1 MHz, $x=0.4$, and the current is about one fifth of $qf$. A random simulation of individual captures also gave $P=0.197$. The plateau is

$$\frac{qcd}{2}=\frac{(1.602\times10^{-19})(10^6)(0.4)}{2}\ \mathrm A
\approx0.032\ \mathrm{pA}.$$

Since $P$ depends on $c/f$, the model puts the same bend for the fast midgap trap at frequencies a thousand times higher. A real device follows it there only if the channel still fills and empties in every cycle.

A current proportional to frequency shows that $P$ is constant over the range studied, but it does not show that $P=1$. If the ramp times are held fixed, a fast trap at 0.30 eV gives a straight line with slope $0.33q$. Two traps with $P=1/2$ give the same slope as one with $P=1$. Varying the ramp time helps to separate these cases, because it changes $P$ near the window edges and hardly affects a fast midgap trap. A defect with two active levels may pass up to two charges per cycle, so its current can exceed $qf$.

## Is 0.16 pA enough to detect?

The first requirement is that few traps contribute. For a density $N$ of pumpable traps, one trap is found on average in an area $1/N$. With $N=10^{10}$ cm⁻², this area is $10^{-10}$ cm², a square of side 100 nm. If the traps are placed independently, the number under such a gate follows a Poisson distribution: the chance of finding exactly one is $e^{-1}\approx0.37$, and the chance of finding none is the same. In a larger device of area $a$ the average current is $qfNa\bar P$, where $\bar P$ is the mean of $P$ over the traps, and the single steps merge into a sum.

The second requirement is a quiet background. Suppose that a steady leakage $I_b$ consists of independent elementary charges. In an averaging time $t_{\rm avg}$ the mean count is $M=I_bt_{\rm avg}/q$, with standard deviation $\sqrt M$. The corresponding uncertainty in current is

$$\delta I=\frac{q\sqrt M}{t_{\rm avg}}=\sqrt{\frac{qI_b}{t_{\rm avg}}}.$$

For $I_b=1$ pA and $t_{\rm avg}=1$ s, about $6.2\times10^6$ background charges arrive, and $\delta I\approx0.40$ fA. The trap contributes $10^6$ charges in the same time. Its signal-to-noise ratio is

$$\frac{qf}{\delta I}=f\sqrt{\frac{qt_{\rm avg}}{I_b}}\approx400 .$$

The trap current is thus smaller than the background but far larger than the background's counting noise. If the background is measured separately for an equal time and subtracted, the ratio falls by $\sqrt2$. It is proportional to frequency while $P=1$, so at 10 kHz it would be only about 4 before subtraction.

This is a statistical floor for the stated leakage. Amplifier noise, slow drift and correlated leakage add to it, and their size must be measured in the actual setup. A stable current resolution well below $qfP$ is what single-trap detection demands. At 1 MHz this is 0.16 pA for a fast midgap trap, but only about 0.03 pA for the slow trap above. The numerical output below gives the values used in these estimates.

## Values computed for the example and the checks

```
elementary charge: 1.6022e-19 C
gate frequency: 1.0 MHz
one charge per cycle, q f: 0.1602 pA
capture phase, each: 0.40 us
ramp, each: 0.10 us
temperature: 300 K
thermal energy kT: 0.02585 eV
fast cross-section: 1.0e-15 cm^2
thermal velocity: 1.0e+07 cm/s
carrier density in capture phases: 1.0e+17 cm^-3
intrinsic density: 1.0e+10 cm^-3
fast capture rate: 1.00e+09 1/s
fast capture exponent per phase: 400.0
midgap emission rate: 100.0 1/s
midgap emission exponent per ramp: 1.0e-05
midgap P, fuller model: 0.999980
midgap current, fuller model: 0.1602 pA
P at 0.20 eV, closed form: 0.9774
P at 0.30 eV, closed form: 0.3342
P at 0.35 eV, closed form: 0.0005
half-pumping energy, formula: +/-0.2882 eV
half-pumping energies, fuller model: -0.2876, 0.2876 eV
window width, formula: 0.576 eV
largest P difference, fuller vs closed: 0.0072
slow cross-section: 1.0e-18 cm^2
slow capture rate: 1.00e+06 1/s
slow capture exponent per phase at 1 MHz: 0.40
slow P at 1 MHz, random simulation: 0.1974
slow trap at 0.1 MHz: P = 0.9640, I = 0.0154 pA
slow trap at 1.0 MHz: P = 0.1974, I = 0.0316 pA
slow trap at 10.0 MHz: P = 0.0200, I = 0.0320 pA
slow-trap plateau current: 0.0320 pA
trap density: 1.0e+10 cm^-2
square gate side for one trap on average: 100.0 nm
oxide thickness: 3.0 nm
oxide relative permittivity: 4.0
gate swing: 2.0 V
gate capacitance: 0.1181 fF
displacement current in ramp: 2.361 nA
displacement current / q f: 14737
gate charge moved per ramp / q: 1474
net / one-way gate charge, test cycle: 0.0e+00
background current: 1.0 pA
averaging time: 1.0 s
background charges counted: 6.242e+06
pumped charges counted at P=1: 1.0e+06
background counting noise: 0.400 fA
signal / counting noise at P=1: 400
simulated count variance / mean: 0.988
```
